# Brooks–Herring–Dingle mobility of a degenerate parabolic band: verification in Python

```python
# Result under test: mobility of a degenerate parabolic band limited by
# screened ions in the Born approximation,
#   mu = 3 eps^2 h^3 n / (Z^2 e^3 m^2 N_i F(xi)),
#   F(xi) = ln(1+xi) - xi/(1+xi),  xi = (2 k_F lambda)^2.
# n: electron density, N_i: ion density, Z: ion charge number, m: band mass,
# eps: permittivity, k_F: Fermi wavevector, lambda: Thomas-Fermi length.
# Phase-shift work uses the effective Bohr radius a* as the unit of length.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

e, hbar, h, kB = sc.e, sc.hbar, sc.h, sc.k
mass_ratio, eps_r, Z = 0.3, 9.0, 1
m, eps = mass_ratio * sc.m_e, eps_r * sc.epsilon_0
bohr = 4 * np.pi * eps * hbar**2 / (m * e**2)


def F(xi):
    return np.log1p(xi) - xi / (1 + xi)


def band_quantities(n):
    k = (3 * np.pi**2 * n)**(1 / 3)
    energy = (hbar * k)**2 / (2 * m)
    kappa = np.sqrt(m * e**2 * k / (np.pi**2 * hbar**2 * eps))
    return k, energy, kappa, (2 * k / kappa)**2


def mobility(n, ions):
    xi = band_quantities(n)[3]
    return 3 * eps**2 * h**3 * n / (Z**2 * e**3 * m**2 * ions * F(xi))


n = 1e26
ions = n / Z
kF, EF, kappa, xi = band_quantities(n)
mu = mobility(n, ions)

# Count plane waves in a periodic box: wavevector = 2 pi (integers) / L.
axis = np.arange(-60, 61)
radius2 = (axis[:, None, None]**2 + axis[None, :, None]**2
           + axis[None, None, :]**2)
R_in, R_out = 54.0, 57.0
inside = np.count_nonzero(radius2 < R_out**2)
shell = inside - np.count_nonzero(radius2 < R_in**2)
k_out = 2 * np.pi * R_out
assert abs(2 * inside / (k_out**3 / (3 * np.pi**2)) - 1) < 2e-3
k_mid = 2 * np.pi * np.sqrt((R_in**2 + R_out**2) / 2)
delta_E = (2 * np.pi)**2 * (R_out**2 - R_in**2) / 2
assert abs(shell / (k_mid / (2 * np.pi**2) * delta_E) - 1) < 5e-3

# Screening from a numerical derivative of density with respect to energy.
def density(energy):
    return (2 * m * energy)**1.5 / (3 * np.pi**2 * hbar**3)


step = 1e-4 * EF
dn_dE = (density(EF + step) - density(EF - step)) / (2 * step)
assert abs(e**2 * dn_dE / eps / kappa**2 - 1) < 1e-7
assert abs(xi / (np.pi * kF * bohr) - 1) < 1e-10

# Fourier transform of the Yukawa potential, length unit lambda.
for q in (0.3, 1.0, 3.0):
    transform = quad(lambda r: np.exp(-r) * np.sin(q * r) / q, 0, 45,
                     limit=300)[0]
    assert abs(transform * (1 + q**2) - 1) < 1e-7

# Collision operator applied to cos(alpha), for a tilted initial direction.
c, wc = np.polynomial.legendre.leggauss(100)
phi = 2 * np.pi * np.arange(200) / 200
weight = wc[:, None] * np.full((1, 200), 2 * np.pi / 200)
tau_formula = (8 * np.pi * hbar**3 * eps**2 * kF**3
               / (ions * m * Z**2 * e**4 * F(xi)))
for alpha in (0.2, 0.7, 1.2):
    cos_theta = (np.sin(alpha) * np.sqrt(1 - c[:, None]**2) * np.cos(phi)
                 + np.cos(alpha) * c[:, None])
    q2 = 2 * kF**2 * (1 - cos_theta)
    V = Z * e**2 / (eps * (q2 + kappa**2))
    golden = (2 * np.pi / hbar * ions * V**2
              * m * kF / (8 * np.pi**3 * hbar**2))
    rate = np.sum(weight * golden * (np.cos(alpha) - c[:, None]))
    rate /= np.cos(alpha)
    assert abs(rate * tau_formula - 1) < 1e-7
tau = 1 / rate

# Current integral over the Fermi surface, then the closed mobility formula.
vF = hbar * kF / m
sigma = (2 * e**2 * tau / (8 * np.pi**3) * kF**2 / (hbar * vF)
         * np.sum(weight * (vF * c[:, None])**2))
assert abs(sigma / (n * e) / mu - 1) < 1e-7

# Weak- and strong-argument limits from the angular integral itself.
def angular_integral(x_arg):
    b = 2 / x_arg
    cuts = [p for p in (b, 100 * b, 0.01) if p < 2]
    return quad(lambda x: x / (x + b)**2, 0, 2, points=cuts or None,
                epsabs=1e-13, limit=300)[0]


assert abs(angular_integral(1e-3) / (1e-6 / 2) - 1) < 2e-3
assert abs(angular_integral(1e6) - (np.log(1e6) - 1)) < 1e-5

# Thermal average at fixed density; energies in E_F, t = k_B T/E_F.
def thermal_ratio(t):
    def average(function, eta):
        low = max(-40.0, (1e-4 - eta) / t)
        return quad(lambda y: function(eta + t * y)
                    / (4 * np.cosh(y / 2)**2), low, 40,
                    points=[0], epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    eta = brentq(lambda z: average(lambda x: x**1.5, z) - 1, 0.5, 1.2,
                 xtol=1e-13)
    screen = average(lambda x: x**0.5, eta)
    top = average(lambda x: x**3 * F(xi) / F(xi * x / screen), eta)
    return top / average(lambda x: x**1.5, eta), eta


dev1, dev2 = thermal_ratio(0.01)[0] - 1, thermal_ratio(0.02)[0] - 1
assert abs(dev1) < 2e-3 and abs(dev2 / dev1 - 4) < 0.1
t300 = kB * 300 / EF
warm_ratio, eta300 = thermal_ratio(t300)

# Static response of the electron gas, relative to its q=0 value.
def response(x):
    return 0.5 + (1 - x**2) / (4 * x) * np.log(abs((1 + x) / (1 - x)))


for x in (0.2, 0.5, 0.9):
    principal = quad(lambda z: 1 - z**2, -1, 1, weight='cauchy', wvar=-x)[0]
    assert abs(principal / (4 * x) - response(x)) < 1e-7
F_response = quad(lambda x: x / (x + 2 / xi * response(np.sqrt(x / 2)))**2,
                  0, 2, limit=300)[0]
assert F_response > F(xi)

# Phase shifts of the Yukawa potential; positive charge attracts electrons.
def phase_shifts(k, kap, charge):
    R, shifts = 30 / kap, []
    for l in range(26):
        r0 = 1e-3 * (1 + 10 * l)
        corr = 1 - charge * r0 / (l + 1)
        slope = ((l + 1) / r0 * corr - charge / (l + 1)) / corr

        def radial(r, u):
            pot = l * (l + 1) / r**2 - 2 * charge * np.exp(-kap * r) / r
            return [u[1], (pot - k**2) * u[0]]
        sol = solve_ivp(radial, (r0, R), [1.0, slope], method='DOP853',
                        rtol=1e-9, atol=1e-11)
        u, du = sol.y[:, -1]
        x = k * R
        j, y = spherical_jn(l, x), spherical_yn(l, x)
        dj = j + x * spherical_jn(l, x, derivative=True)
        dy = y + x * spherical_yn(l, x, derivative=True)
        shifts.append(np.arctan((k * dj * u - du * x * j)
                                / (k * dy * u - du * x * y)))
    return np.array(shifts)


def cross_section_ratio(k, kap, charge):
    d = phase_shifts(k, kap, charge)
    assert abs(d[-1]) < 1e-4
    l = np.arange(len(d) - 1)
    full = 4 * np.pi / k**2 * np.sum((l + 1) * np.sin(d[:-1] - d[1:])**2)
    born = 2 * np.pi * charge**2 * F(4 * k**2 / kap**2) / k**4
    return full / born, d[0]


ks, kaps = kF * bohr, kappa * bohr
weak_plus = cross_section_ratio(ks, kaps, 0.01)[0]
weak_minus = cross_section_ratio(ks, kaps, -0.01)[0]
assert abs(weak_plus - 1) < 0.05 and abs(weak_minus - 1) < 0.05
assert abs((weak_plus + weak_minus) / 2 - 1) < 1e-3
attract, s_phase = cross_section_ratio(ks, kaps, Z)
repel = cross_section_ratio(ks, kaps, -Z)[0]
s_wave = solve_ivp(lambda r, d: 2 * Z * np.exp(-kaps * r) / (r * ks)
                   * np.sin(ks * r + d)**2, (1e-8, 30 / kaps), [0.0],
                   method='DOP853', rtol=1e-9, atol=1e-11).y[0, -1]
assert abs(np.sin(s_wave - s_phase)) < 1e-5

cm2 = 1e4
print(f"band mass                         {mass_ratio:.2f} m_e")
print(f"relative permittivity             {eps_r:.1f}")
print(f"ion charge number                 {Z}")
print(f"electron density                  {n/1e6:.2e} cm^-3")
print(f"ion density                       {ions/1e6:.2e} cm^-3")
print(f"effective Bohr radius             {bohr*1e9:.4f} nm")
print(f"Fermi wavevector                  {kF*1e-9:.4f} nm^-1")
print(f"Fermi energy                      {EF/e:.4f} eV")
print(f"screening length                  {1e9/kappa:.4f} nm")
print(f"k_F times screening length        {kF/kappa:.4f}")
print(f"xi                                {xi:.4f}")
print(f"ln(1+xi)                          {np.log1p(xi):.4f}")
print(f"xi/(1+xi)                         {xi/(1+xi):.4f}")
print(f"F(xi)                             {F(xi):.4f}")
print(f"mobility prefactor (F=1)          {mu*F(xi)*cm2:.2f} cm^2/(V s)")
print(f"relaxation time                   {tau*1e15:.3f} fs")
print(f"Fermi velocity                    {vF:.4e} m/s")
print(f"transport mean free path          {vF*tau*1e9:.3f} nm")
print(f"k_F times mean free path          {kF*vF*tau:.2f}")
print(f"Born mobility, T -> 0             {mu*cm2:.2f} cm^2/(V s)")
print(f"Born mobility, SI                 {mu:.6f} m^2/(V s)")
print(f"conductivity                      {sigma/100:.1f} S/cm")
print(f"k_B T/E_F at 300 K                {t300:.4f}")
print(f"chemical potential/E_F at 300 K   {eta300:.4f}")
print(f"mobility ratio 300 K / T->0       {warm_ratio:.4f}")
print(f"Born mobility at 300 K            {mu*warm_ratio*cm2:.2f} cm^2/(V s)")
print(f"thermal deviation at t=0.01       {dev1:.4e}")
print(f"thermal deviation at t=0.02       {dev2:.4e}")
print(f"response g at q=2k_F (limit)      {response(1-1e-10):.4f}")
print(f"F with q-dependent screening      {F_response:.4f}")
print(f"mobility, q-dependent screening   "
      f"{mu*F(xi)/F_response*cm2:.2f} cm^2/(V s)")
print(f"full/Born cross section, Z=+0.01  {weak_plus:.5f}")
print(f"full/Born cross section, Z=-0.01  {weak_minus:.5f}")
print(f"full/Born cross section, attract  {attract:.4f}")
print(f"full/Born cross section, repel    {repel:.4f}")
print(f"phase-shift mobility, attractive  {mu/attract*cm2:.2f} cm^2/(V s)")
print(f"phase-shift mobility, repulsive   {mu/repel*cm2:.2f} cm^2/(V s)")
print("Density table, N_i=n, Z=1, attractive ions; mobilities in cm^2/(V s)")
print("n (cm^-3)  k_F*lambda  xi      F       Born     phase-shift  a*/lambda")
for dens in (1e25, 1e26, 1e27):
    kd, _, kapd, xid = band_quantities(dens)
    mud = mobility(dens, dens / Z) * cm2
    ratio = (attract if dens == n else
             cross_section_ratio(kd * bohr, kapd * bohr, Z)[0])
    print(f"{dens/1e6:.1e}    {kd/kapd:.4f}      {xid:7.4f} {F(xid):.4f}"
          f"  {mud:7.2f}  {mud/ratio:7.2f}      {kapd*bohr:.4f}")
print("checks complete")
```

Running it gives:

```
band mass                         0.30 m_e
relative permittivity             9.0
ion charge number                 1
electron density                  1.00e+20 cm^-3
ion density                       1.00e+20 cm^-3
effective Bohr radius             1.5875 nm
Fermi wavevector                  1.4360 nm^-1
Fermi energy                      0.2619 eV
screening length                  0.9318 nm
k_F times screening length        1.3381
xi                                7.1616
ln(1+xi)                          2.0994
xi/(1+xi)                         0.8775
F(xi)                             1.2220
mobility prefactor (F=1)          180.43 cm^2/(V s)
relaxation time                   25.186 fs
Fermi velocity                    5.5412e+05 m/s
transport mean free path          13.956 nm
k_F times mean free path          20.04
Born mobility, T -> 0             147.66 cm^2/(V s)
Born mobility, SI                 0.014766 m^2/(V s)
conductivity                      2365.8 S/cm
k_B T/E_F at 300 K                0.0987
chemical potential/E_F at 300 K   0.9919
mobility ratio 300 K / T->0       1.0310
Born mobility at 300 K            152.24 cm^2/(V s)
thermal deviation at t=0.01       3.2712e-04
thermal deviation at t=0.02       1.3075e-03
response g at q=2k_F (limit)      0.5000
F with q-dependent screening      1.3178
mobility, q-dependent screening   136.92 cm^2/(V s)
full/Born cross section, Z=+0.01  1.00326
full/Born cross section, Z=-0.01  0.99674
full/Born cross section, attract  1.2977
full/Born cross section, repel    0.7088
phase-shift mobility, attractive  113.79 cm^2/(V s)
phase-shift mobility, repulsive   208.32 cm^2/(V s)
Density table, N_i=n, Z=1, attractive ions; mobilities in cm^2/(V s)
n (cm^-3)  k_F*lambda  xi      F       Born     phase-shift  a*/lambda
1.0e+19    0.9116       3.3241 0.6955   259.44   155.09      1.1607
1.0e+20    1.3381       7.1616 1.2220   147.66   113.79      1.7037
1.0e+21    1.9640      15.4293 1.8599    97.01    87.05      2.5007
checks complete
```
